**CT-INT determinant weights, update ratios, mean order and the α shift**

For an impurity with \(V=\frac U2\sum_{s=\pm1}(n_\uparrow-\frac12-s\delta)(n_\downarrow-\frac12+s\delta)\) and quadratic \(H_0\), the order-\(k\) weight is \(w_k=(-U/2)^k\det D^\uparrow\det D^\downarrow\) with \(D^\sigma_{ij}=g(\tau_i-\tau_j)-(\frac12+\sigma s_i\delta)\delta_{ij}\) and \(g(\tau)=\langle Tc^\dagger(\tau)c(0)\rangle_0\). The insertion ratio is \(-\beta U r_\uparrow r_\downarrow/(k+1)\) with \(r=d-RD^{-1}C\) (new row \(R\), column \(C\), corner \(d\)), and the sign-weighted mean order is \(-\beta\langle V\rangle\). The program asserts the determinants against Fock-space traces, the ratios and inverse updates against explicit determinants and inverses, the first three orders by quadrature against Taylor coefficients of the exact \(Z(\lambda)={\rm Tr}\,e^{-\beta(H_0+\lambda V)}\), and the mean order from those coefficients against exact diagonalisation. It also asserts the determinant bounds \((\delta\mp\frac12)^k\) at \(\delta=0.6\) on random impurity and open-chain configurations, the particle-hole relation between the two determinants, negative weights at \(\delta=0.3\), and a negative weight on a triangle that turns positive when one bond is cut. Markov-chain runs are required to agree with exact values within five binned standard errors (plus 0.001 for the order histogram). For \(U=2\) eV, \(\epsilon_d=-0.5\) eV, three bath levels and \(\beta=4\ {\rm eV}^{-1}\), the exact mean order is 0.690, 1.410 and 3.570 at \(\delta=0\), 0.3 and 0.6, and the sampled mean sign is 0.548, 0.993 and 1.

## Program and output

```python
# CT-INT for H = eps_d n + U n_up n_dn + bath.  H0 is quadratic with impurity level e0=eps_d+U/2,
# V = (U/2) sum_s (n_up-1/2-s*delta)(n_dn-1/2+s*delta) = U[(n_up-1/2)(n_dn-1/2)-delta^2].
# Under test: w_k = (-U/2)^k det D_up det D_dn, D_ij = g(t_i-t_j) - alpha_i delta_ij,
# g(t)=<T c+(t)c(0)>_0; insertion ratio -beta U r_up r_dn/(k+1), r = d - R M C, M = D^-1;
# signed <k> = -beta<V>; sign rules versus delta and geometry.  Energies in eV.
# c_k are Taylor coefficients of Z(lam)/Z0, Z(lam) = Tr exp[-beta(H0+lam V)].
import itertools
import numpy as np
from scipy.linalg import expm, hessenberg
from scipy import constants as sc

rng = np.random.default_rng(7)
U, eps_d, beta, hyb = 2.0, -0.5, 4.0, 0.5
bath = [-1.0, 0.0, 1.0]
e0 = eps_d + U/2

def star(level):
    h = np.diag([level] + bath)
    h[0, 1:] = h[1:, 0] = -hyb
    return h

def make_g(h):
    eps, um = np.linalg.eigh(h)
    f = 1/(1 + np.exp(beta*eps))
    def g(si, sj, dt):
        x = np.mod(dt, beta)
        return np.where(dt >= 0, 1., -1.)*np.sum(um[si]*um[sj]*f*np.exp(x[..., None]*eps), -1)
    return g

def dmats(g, sites, taus, s, delta):
    k = taus.shape[-1]
    a = g(sites[..., :, None], sites[..., None, :], taus[..., :, None] - taus[..., None, :]) - 0.5*np.eye(k)
    sh = delta*s[..., :, None]*np.eye(k)
    return a - sh, a + sh

def weight(g, sites, taus, s, delta):
    du, dd = dmats(g, sites, taus, s, delta)
    return (-U/2)**taus.shape[-1]*np.linalg.det(du)*np.linalg.det(dd)

def fock(h):
    L = len(h); a = np.array([[0., 1.], [0., 0.]]); z = np.diag([1., -1.]); c = []
    for j in range(L):
        m = np.eye(1)
        for i in range(L):
            m = np.kron(m, z if i < j else (a if i == j else np.eye(2)))
        c.append(m)
    H = sum(h[i, j]*c[i].T@c[j] for i in range(L) for j in range(L))
    return H, [np.diag(x.T@x).copy() for x in c]

def trace_corr(h, sites, taus, alphas):
    H, n = fock(h); m = np.eye(len(H)); prev = beta
    for i in np.argsort(-taus):
        m = m@expm(-(prev - taus[i])*H)@np.diag(n[sites[i]] - alphas[i]); prev = taus[i]
    return np.trace(m@expm(-prev*H))/np.trace(expm(-beta*H))

def blocks(h):
    H, n = fock(h); N = np.rint(sum(n)).astype(int)
    sec = [np.where(N == q)[0] for q in range(len(h) + 1)]
    for a in sec:
        for b in sec:
            Ia, Ib = np.eye(len(a)), np.eye(len(b))
            yield (np.kron(H[np.ix_(a, a)], Ib) + np.kron(Ia, H[np.ix_(b, b)]),
                   np.kron(n[0][a], np.ones(len(b))), np.kron(np.ones(len(a)), n[0][b]))

def thermal(h, inter):
    Z = nav = dav = 0.
    for H, nu, nd in blocks(h):
        E, v = np.linalg.eigh(H + np.diag(inter(nu, nd)))
        p = (v**2)@np.exp(-beta*E)
        Z += p.sum(); nav += p@(nu + nd); dav += p@(nu*nd)
    return Z, nav/Z, dav/Z

def insert(M, row, col, r):
    k = len(row); Mc = M@col; rM = row@M; new = np.empty((k + 1, k + 1))
    new[:k, :k] = M + np.outer(Mc, rM)/r
    new[:k, k] = -Mc/r; new[k, :k] = -rM/r; new[k, k] = 1/r
    return new

def remove(M, j):
    keep = np.arange(len(M)) != j
    return (M - np.outer(M[:, j], M[j, :])/M[j, j])[keep][:, keep]

def rand_conf(N, k, L):
    return rng.integers(0, L, (N, k)), beta*rng.random((N, k)), rng.choice([-1., 1.], (N, k))

h0 = star(e0); g0 = make_g(h0)
tri = -2.0*np.eye(3) - (np.ones((3, 3)) - np.eye(3))
chain3 = tri.copy(); chain3[0, 2] = chain3[2, 0] = 0.

# Wick determinant against Fock-space trace; Schur ratios against explicit det and inverse
for h, L in ((h0, 4), (tri, 3)):
    g = make_g(h)
    for k in range(1, 7):
        si, ta, s = (x[0] for x in rand_conf(1, k, L))
        du, dd = dmats(g, si, ta, s, 0.37)
        assert abs(np.linalg.det(du) - trace_corr(h, si, ta, 0.5 + 0.37*s)) < 1e-10
        assert abs(np.linalg.det(dd) - trace_corr(h, si, ta, 0.5 - 0.37*s)) < 1e-10
for k in range(1, 7):
    si, ta, s = (x[0] for x in rand_conf(1, k + 1, 1))
    D = dmats(g0, si, ta, s, 0.6)[0]; M = np.linalg.inv(D[:k, :k])
    r = D[k, k] - D[k, :k]@M@D[:k, k]
    assert abs(r - np.linalg.det(D)/np.linalg.det(D[:k, :k])) < 1e-9
    Mn = insert(M, D[k, :k], D[:k, k], r)
    assert np.allclose(Mn, np.linalg.inv(D), rtol=1e-8, atol=1e-8)
    j = k//2; keep = np.arange(k + 1) != j; Ds = D[keep][:, keep]
    assert np.isclose(Mn[j, j], np.linalg.det(Ds)/np.linalg.det(D), rtol=1e-8)
    assert np.allclose(remove(Mn, j), np.linalg.inv(Ds), rtol=1e-7, atol=1e-7)

# exact diagonalisation: physical H, and Taylor coefficients of Z(lam) on the unit circle
Zph, nav, dav = thermal(star(eps_d), lambda a, b: U*a*b)
Z0, n00, _ = thermal(h0, lambda a, b: 0*a)
Zp = thermal(h0, lambda a, b: U*(a - .5)*(b - .5))[0]
Zm, nm, dm = thermal(h0, lambda a, b: -U*(a - .5)*(b - .5))
assert np.isclose(Zph, Zp*np.exp(beta*U/4), rtol=1e-11)
n0 = float(g0(np.array(0), np.array(0), np.array(0.)))
assert abs(n0 - n00/2) < 1e-12
lam = np.exp(2j*np.pi*np.arange(64)/64); bl = list(blocks(h0))
ZW = np.array([sum(np.trace(expm(-beta*(H + np.diag(l*U*(a - .5)*(b - .5))))) for H, a, b in bl) for l in lam])/Z0
coef = lambda d: (np.fft.fft(ZW*np.exp(lam*beta*U*d*d))/64).real
kex = lambda d: beta*U*(d*d - 0.25 + nav/2 - dav)

def quad_order(k, delta):
    x, w = np.polynomial.legendre.leggauss(20); x = (x + 1)/2; w = w/2
    X = np.array(list(itertools.product(x, repeat=k))); W = np.prod(list(itertools.product(w, repeat=k)), 1)
    ta = beta*np.cumprod(X, 1); jac = beta*np.prod(ta[:, :-1], 1)
    return sum(np.sum(W*jac*weight(g0, np.zeros(ta.shape, int), ta, np.array(s)*np.ones(ta.shape), delta))
               for s in itertools.product([-1., 1.], repeat=k))

print(f"U={U} eV eps_d={eps_d} eV e0={e0} eV bath={bath} eV hyb={hyb} eV")
print(f"beta={beta} 1/eV, T={sc.e/(sc.k*beta):.0f} K, beta*U={beta*U:.1f}")
print(f"H0 one-body levels (eV): {np.round(np.linalg.eigvalsh(h0), 4)}")
print(f"impurity weights |u|^2: {np.round(np.linalg.eigh(h0)[1][0]**2, 4)}")
print(f"n0 per spin={n0:.5f}, a=n0-1/2={n0 - .5:.5f}")
print(f"exact <n>={nav:.5f}, <n_up n_dn>={dav:.5f}, U<n_up n_dn>={U*dav:.5f} eV")
ks = np.arange(64)
for d in (0.0, 0.3, 0.6):
    c = coef(d); q = [quad_order(k, d) for k in (1, 2, 3)]
    assert abs(c[0] - 1) < 1e-9 and np.allclose(q, c[1:4], rtol=1e-8, atol=1e-8)
    assert abs(c[1] + beta*U*((n0 - .5)**2 - d*d)) < 1e-9
    assert abs(ks@c/c.sum() - kex(d)) < 1e-8
    print(f"delta={d}: c1..c3 determinants {np.round(q, 5)}, exact {np.round(c[1:4], 5)}")
    print(f"delta={d}: Z/Z0={c.sum():.5f} <V>={-kex(d)/beta:.5f} eV <k>={kex(d):.5f} beta*U*delta^2={beta*U*d*d:.3f}")
c = coef(0.0); sign0 = Zp/Zm; kabs0 = beta*U*(dm - nm/2 + .25)
assert all(c[k]*(-1)**k > 0 for k in range(10)) and abs(c.sum()/abs(c).sum() - sign0) < 1e-9
print(f"delta=0 exact: <sgn>=Z(+V)/Z(-V)={sign0:.5f}, mean order of |w|={kabs0:.5f}")
_, nd_, dd_ = thermal(star(3.0 - U/2), lambda a, b: U*a*b)
kneg = beta*U*(-0.25 + nd_/2 - dd_); assert kneg < 0
print(f"e0=3 eV, delta=0: signed <k>={kneg:.5f}")

# explicit configuration
ta = np.array([3., 1., 2.]); s = np.array([1., -1., 1.]); si = np.zeros(3, int)
du, dd = dmats(g0, si, ta, s, 0.6); rr = []
print("config delta=0.6: tau=(3,1) 1/eV, s=(+,-); insert tau=2 1/eV, s=+")
for nm_, D in (("up", du), ("dn", dd)):
    r = D[2, 2] - D[2, :2]@np.linalg.inv(D[:2, :2])@D[:2, 2]; rr.append(r)
    print(f"D_{nm_}={np.round(D[:2, :2].ravel(), 5)} det={np.linalg.det(D[:2, :2]):.5f}")
    print(f"  {nm_}: R={np.round(D[2, :2], 5)} C={np.round(D[:2, 2], 5)} d={D[2, 2]:.5f} r={r:.5f}")
w2 = weight(g0, si[:2], ta[:2], s[:2], 0.6); w3 = weight(g0, si, ta, s, 0.6)
Rins = -beta*U/3*rr[0]*rr[1]
w3t = (-U/2)**3*trace_corr(h0, si, ta, .5 + .6*s)*trace_corr(h0, si, ta, .5 - .6*s)
assert np.isclose(Rins, w3t/w2*2*beta/3, rtol=1e-9)
print(f"w2={w2:.5f} eV^2, w3={w3:.5f} eV^3, R_ins={Rins:.5f}")

# sign rules
T, Q = hessenberg(h0, calc_q=True)
assert abs(abs(Q[0, 0]) - 1) < 1e-12
off = -abs(np.diag(T, -1)); hc = np.diag(np.diag(T)) + np.diag(off, 1) + np.diag(off, -1)
tt = np.linspace(-3.9, 3.9, 27); zz = np.zeros(27, int)
assert np.allclose(make_g(hc)(zz, zz, tt), g0(zz, zz, tt), atol=1e-12)
assert expm(-0.7*fock(hc)[0]).min() > -1e-13 and expm(-0.7*fock(h0)[0]).min() < -1e-3
print(f"chain levels {np.round(np.diag(hc), 4) + 0.0} eV, hoppings {np.round(off, 4)} eV")
gph = make_g(star(0.0)); gch = make_g(chain3); neg = 0; tot = 0
assert abs(n0 - .5) < 0.3
for k in range(1, 9):
    si, ta, s = rand_conf(2000, k, 1)
    for g, sites in ((g0, si), (gch, rng.integers(0, 3, si.shape))):
        du, dd = dmats(g, sites, ta, s, 0.6)
        for val in (np.linalg.det(du)*np.prod(-s, 1), np.linalg.det(dd)*np.prod(s, 1)):
            assert val.min() > 0.1**k*(1 - 1e-5) and val.max() < 1.1**k*(1 + 1e-9)
    neg += np.sum(weight(g0, si, ta, s, 0.3) < -1e-10); tot += 2000
    du, dd = dmats(gph, si, ta, s, 0.2)
    assert np.allclose(np.linalg.det(dd), (-1)**k*np.linalg.det(du), atol=1e-12)
    if k % 2:
        assert abs(np.linalg.det(dmats(gph, si, ta, s, 0.0)[0])).max() < 1e-12
assert neg > 0
print(f"delta=0.3, uniform configurations k=1..8: {neg} negative of {tot}")
si = np.arange(3); ta = beta*np.array([5., 3., 1.])/6; s = np.ones(3); res = []
for name, h in (("triangle", tri), ("open chain", chain3)):
    du, dd = dmats(make_g(h), si, ta, s, 0.51); w = weight(make_g(h), si, ta, s, 0.51)
    wt = (-U/2)**3*trace_corr(h, si, ta, .5 + .51*s)*trace_corr(h, si, ta, .5 - .51*s)
    assert np.isclose(w, wt, rtol=1e-7, atol=1e-12); res.append(w)
    print(f"{name} delta=0.51: det_up={np.linalg.det(du):.4e} det_dn={np.linalg.det(dd):.4e} w3={w:.4e} eV^3")
assert res[0] < 0 < res[1]
print(f"  (t=1 eV, H0 level -2 eV, sites 0,1,2, s=+++, tau={np.round(ta, 4)} 1/eV)")

# Markov chain with fast updates
eps, um = np.linalg.eigh(h0); wf = um[0]**2/(1 + np.exp(beta*eps))
def ctint(delta, nstep, nwarm=2000):
    ta = np.zeros(0); sp = np.zeros(0); Mu = np.zeros((0, 0)); Md = np.zeros((0, 0)); sg = 1.
    K, S, I = [], [], []
    for step, (x, y, z, u) in enumerate(rng.random((nstep + nwarm, 4)).tolist()):
        k = len(ta); est = 0.
        if x < 0.5:
            t = beta*y; s = 1. if z < 0.5 else -1.
            dt = np.concatenate((t - ta, ta - t)); ng = dt < 0
            gv = np.exp(np.outer(dt + beta*ng, eps))@wf*(1 - 2.*ng)
            row, col = gv[:k], gv[k:]
            ru = n0 - .5 - s*delta - row@Mu@col; rd = n0 - .5 + s*delta - row@Md@col
            R = -beta*U*ru*rd/(k + 1); est = 2*sg*R*(k + 1)
            if u < abs(R):
                Mu, Md = insert(Mu, row, col, ru), insert(Md, row, col, rd)
                ta = np.append(ta, t); sp = np.append(sp, s); sg *= 1. if R > 0 else -1.
        elif k > 0:
            j = int(y*k); R = -k/(beta*U)*Mu[j, j]*Md[j, j]
            if u < abs(R):
                Mu, Md = remove(Mu, j), remove(Md, j)
                ta = np.delete(ta, j); sp = np.delete(sp, j); sg *= 1. if R > 0 else -1.
        if step % 200 == 0 and len(ta):
            du, dd = dmats(g0, np.zeros(len(ta), int), ta, sp, delta)
            assert sg*(-1)**len(ta)*np.linalg.det(du)*np.linalg.det(dd) > 0
            Mu, Md = np.linalg.inv(du), np.linalg.inv(dd)
        if step >= nwarm:
            K.append(len(ta)); S.append(sg); I.append(est)
    return np.array(K, float), np.array(S), np.array(I)

def binned(x):
    b = x.reshape(20, -1).mean(1)
    return b.mean(), b.std(ddof=1)/np.sqrt(20)

nstep = 40000
print(f"CT-INT: {nstep} steps per run, 20 bins, tests at 5 standard errors")
for d in (0.0, 0.3, 0.6):
    K, S, I = ctint(d, nstep)
    sm, se = binned(S); km, ke = binned(K); dv, de = binned((K - kex(d))*S)
    assert abs(dv) < 5*de
    print(f"MC delta={d}: <sgn>={sm:.4f}+-{se:.4f}, order of |w|={km:.3f}+-{ke:.3f}")
    print(f"MC delta={d}: signed <k>={(K*S).mean()/sm:.3f}+-{de/abs(sm):.3f}, exact {kex(d):.3f}")
    if d == 0.0:
        assert np.all(S == (-1.)**K) and abs(sm - sign0) < 5*se and abs(km - kabs0) < 5*ke
    if d == 0.6:
        assert S.min() == 1.
        im, ie = binned(I); assert abs(im - kex(d)) < 5*ie
        print(f"MC delta=0.6: <-beta U r_up r_dn>={im:.3f}+-{ie:.3f}")
        P = coef(d)/coef(d).sum()
        print(f"exact variance of k at delta=0.6: {ks[:40]**2@P[:40] - kex(d)**2:.4f}")
        for k in range(9):
            pm, pe = binned((K == k)*1.)
            assert abs(pm - P[k]) < 5*pe + 1e-3
            print(f"P({k}): exact {P[k]:.4f}, MC {pm:.4f}+-{pe:.4f}")
        ddm = 0.36 - .25 + nav/2 - km/(beta*U)
        print(f"<n_up n_dn> from MC <k> and exact <n>: {ddm:.4f}+-{ke/(beta*U):.4f}")
print("OK")
```

Running it gives:

```
U=2.0 eV eps_d=-0.5 eV e0=0.5 eV bath=[-1.0, 0.0, 1.0] eV hyb=0.5 eV
beta=4.0 1/eV, T=2901 K, beta*U=8.0
H0 one-body levels (eV): [-1.184  -0.2721  0.5532  1.4028]
impurity weights |u|^2: [0.1161 0.1998 0.3152 0.3689]
n0 per spin=0.29701, a=n0-1/2=-0.20299
exact <n>=0.82982, <n_up n_dn>=0.07867, U<n_up n_dn>=0.15734 eV
delta=0.0: c1..c3 determinants [-0.32965  0.57258 -0.13737], exact [-0.32965  0.57258 -0.13737]
delta=0.0: Z/Z0=1.21392 <V>=-0.17247 eV <k>=0.68990 beta*U*delta^2=0.000
delta=0.3: c1..c3 determinants [0.39035 0.59444 0.25165], exact [0.39035 0.59444 0.25165]
delta=0.3: Z/Z0=2.49391 <V>=-0.35247 eV <k>=1.40990 beta*U*delta^2=0.720
delta=0.6: c1..c3 determinants [2.55035 3.7704  4.12587], exact [2.55035 3.7704  4.12587]
delta=0.6: Z/Z0=21.62506 <V>=-0.89247 eV <k>=3.56990 beta*U*delta^2=2.880
delta=0 exact: <sgn>=Z(+V)/Z(-V)=0.55318, mean order of |w|=1.16714
e0=3 eV, delta=0: signed <k>=-1.53344
config delta=0.6: tau=(3,1) 1/eV, s=(+,-); insert tau=2 1/eV, s=+
D_up=[-0.80299  0.21371 -0.21371  0.39701] det=-0.27312
  up: R=[-0.32314  0.2086 ] C=[ 0.2086  -0.32314] d=-0.80299 r=-0.75045
D_dn=[ 0.39701  0.21371 -0.21371 -0.80299] det=-0.27312
  dn: R=[-0.32314  0.2086 ] C=[ 0.2086  -0.32314] d=0.39701 r=0.44955
w2=0.07459 eV^2, w3=0.02517 eV^3, R_ins=0.89964
chain levels [0.5 0.  0.  0. ] eV, hoppings [-0.866  -0.8165 -0.5774] eV
delta=0.3, uniform configurations k=1..8: 3023 negative of 16000
triangle delta=0.51: det_up=4.5773e-04 det_dn=1.0004e+00 w3=-4.5791e-04 eV^3
open chain delta=0.51: det_up=-2.1491e-03 det_dn=9.6413e-01 w3=2.0720e-03 eV^3
  (t=1 eV, H0 level -2 eV, sites 0,1,2, s=+++, tau=[3.3333 2.     0.6667] 1/eV)
CT-INT: 40000 steps per run, 20 bins, tests at 5 standard errors
MC delta=0.0: <sgn>=0.5482+-0.0066, order of |w|=1.167+-0.028
MC delta=0.0: signed <k>=0.677+-0.023, exact 0.690
MC delta=0.3: <sgn>=0.9934+-0.0012, order of |w|=1.411+-0.045
MC delta=0.3: signed <k>=1.396+-0.045, exact 1.410
MC delta=0.6: <sgn>=1.0000+-0.0000, order of |w|=3.512+-0.042
MC delta=0.6: signed <k>=3.512+-0.042, exact 3.570
MC delta=0.6: <-beta U r_up r_dn>=3.526+-0.032
exact variance of k at delta=0.6: 4.4521
P(0): exact 0.0462, MC 0.0493+-0.0024
P(1): exact 0.1179, MC 0.1259+-0.0038
P(2): exact 0.1744, MC 0.1835+-0.0034
P(3): exact 0.1908, MC 0.1908+-0.0037
P(4): exact 0.1689, MC 0.1617+-0.0036
P(5): exact 0.1265, MC 0.1166+-0.0032
P(6): exact 0.0825, MC 0.0768+-0.0027
P(7): exact 0.0478, MC 0.0472+-0.0023
P(8): exact 0.0249, MC 0.0255+-0.0018
<n_up n_dn> from MC <k> and exact <n>: 0.0859+-0.0053
OK
```
